# The Moebius Hückel ring as a ring with half a flux quantum: verification in Python

```python
"""
Result under test: a Hueckel ring with one reversed bond sign (Moebius ring)
is unitarily equivalent to a normal ring with an extra half flux quantum.
With 4n electrons (0 < 4n < 2N) it has a closed shell and a diatropic current.

N: sites; beta < 0: resonance integral; M: number of doubly filled orbitals
f = flux/(h/e); electron charge = -e; current I = -dE/d(flux)
S(M,N) = sin(pi M/N)/sin(pi/N)
Energies are in eV inside the matrices, site energy zero.
"""
import numpy as np
from scipy.constants import e, h, hbar, pi

PHI0 = h / e


def hamiltonian(hops, phases):
    size = len(hops)
    matrix = np.zeros((size, size), complex)
    for j in range(size):
        k = (j + 1) % size
        matrix[k, j] += hops[j] * np.exp(1j * phases[j])
        matrix[j, k] += hops[j] * np.exp(-1j * phases[j])
    return matrix


def uniform_hops(size, beta, twisted):
    hops = np.full(size, float(beta))
    if twisted:
        hops[-1] *= -1
    return hops


def flux_matrix(hops, f):
    size = len(hops)
    return hamiltonian(hops, np.full(size, -2 * pi * f / size))


def levels(hops, f):
    return np.linalg.eigvalsh(flux_matrix(hops, f))


def singlet_energy(hops, f, orbitals):
    return 2 * levels(hops, f)[:orbitals].sum()


def S(M, N):
    return np.sin(pi * M / N) / np.sin(pi / N)


def bond_currents(matrix, orbitals):
    """Charge current in ampere on each bond, from the continuity equation."""
    vectors = np.linalg.eigh(matrix)[1][:, :orbitals]
    density = vectors @ vectors.conj().T
    size = len(matrix)
    result = []
    for j in range(size):
        k = (j + 1) % size
        transfer = e * matrix[k, j] * density[j, k]
        result.append(-e * 2 * (2 / hbar) * transfer.imag)
    return np.array(result)


# Equivalence, spectra, shells and energies for many ring sizes
for N in range(3, 15):
    normal = uniform_hops(N, -1, False)
    moebius = uniform_hops(N, -1, True)
    gauge = np.diag(np.exp(-1j * pi * np.arange(N) / N))
    for f in (0.0, 0.13, -0.37):
        moved = gauge @ flux_matrix(moebius, f) @ gauge.conj().T
        assert np.allclose(moved, flux_matrix(normal, f + 0.5), atol=1e-12)
        for hops, shift in ((normal, 0.0), (moebius, 0.5)):
            m = np.arange(N) + shift
            formula = np.sort(-2 * np.cos(2 * pi * (m + f) / N))
            assert np.allclose(levels(hops, f), formula, atol=1e-12)
    for M in range(1, N):
        for hops, twisted in ((normal, False), (moebius, True)):
            closed = (M % 2 == 0) if twisted else (M % 2 == 1)
            spectrum = levels(hops, 0)
            gap = spectrum[M] - spectrum[M - 1]
            expected = 4 * np.sin(pi * M / N) * np.sin(pi / N)
            assert abs(gap - (expected if closed else 0)) < 1e-11
            for f in (-0.45, -0.1, 0.02, 0.3, 0.49):
                angle = f if closed else abs(f) - 0.5
                formula = -4 * S(M, N) * np.cos(2 * pi * angle / N)
                assert abs(singlet_energy(hops, f, M) - formula) < 1e-11
            step = 0.01
            rise = (singlet_energy(hops, step, M)
                    - singlet_energy(hops, 0, M))
            assert rise > 0 if closed else rise < 0
        if M % 2 == 1:
            # Triplet of the twisted ring: one electron in each degenerate level
            def triplet(f):
                eps = levels(moebius, f)
                return 2 * eps[:M - 1].sum() + eps[M - 1:M + 1].sum()
            for f in (0.0, 0.05):
                formula = -2 * np.cos(2 * pi * f / N) * (
                    S(M - 1, N) + S(M + 1, N))
                assert abs(triplet(f) - formula) < 1e-11
            assert triplet(0.05) > triplet(0)
    # A full band has no response
    assert abs(singlet_energy(moebius, 0.2, N)) < 1e-11

# Model ring: flat polygon of atoms, perpendicular field
N, electrons = 12, 12
M = electrons // 2
beta, bond, field, delta = -2.5, 0.14e-9, 1.0, 0.10
radius = bond / (2 * np.sin(pi / N))
angles = 2 * pi * np.arange(N) / N
points = radius * np.column_stack((np.cos(angles), np.sin(angles)))
following = np.roll(points, -1, axis=0)
area = 0.5 * np.sum(points[:, 0] * following[:, 1]
                    - points[:, 1] * following[:, 0])
assert abs(area / (N * bond**2 / (4 * np.tan(pi / N))) - 1) < 1e-12
flux = field * area
f_field = flux / PHI0


def peierls_phases(strength, origin):
    middle = (points + following) / 2 - np.array(origin)
    potential = strength / 2 * np.column_stack((-middle[:, 1], middle[:, 0]))
    return -e / hbar * np.sum(potential * (following - points), axis=1)


def field_current(hops, orbitals):
    """Ring current; two gauge origins and all bonds must agree."""
    values = []
    for origin in ((0, 0), (0.3e-9, -0.2e-9)):
        matrix = hamiltonian(hops, peierls_phases(field, origin))
        values.append(bond_currents(matrix, orbitals))
    values = np.array(values)
    mean = values.mean()
    assert np.max(np.abs(values - mean)) < 1e-6 * abs(mean)
    return mean


phase_sum = peierls_phases(field, (0.3e-9, -0.2e-9)).sum()
assert abs(phase_sum / (-2 * pi * f_field) - 1) < 1e-9

normal = uniform_hops(N, beta, False)
moebius = uniform_hops(N, beta, True)
I_moebius = field_current(moebius, M)
I_exact = (-8 * pi * e * abs(beta) * e * S(M, N) / (N * h)
           * np.sin(2 * pi * f_field / N))
I_linear = -4 * e**2 * abs(beta) * e * S(M, N) * flux / (N * hbar)**2
assert abs(I_moebius / I_exact - 1) < 1e-6
assert abs(I_moebius / I_linear - 1) < 1e-6
assert I_moebius < 0
assert np.max(np.abs(bond_currents(flux_matrix(moebius, 0), M))) < 1e-14

# Bond current equals minus the flux derivative of the energy
f_test, step = 0.2, 1e-4
slope = (singlet_energy(moebius, f_test + step, M)
         - singlet_energy(moebius, f_test - step, M)) / (2 * step)
operator_current = bond_currents(flux_matrix(moebius, f_test), M).mean()
assert abs(operator_current / (-slope * e / PHI0) - 1) < 1e-6

I_normal12 = field_current(normal, M)
I_normal14 = field_current(normal, M + 1)
assert I_normal12 > 0 > I_normal14

# Bond alternation removes the degeneracy of the normal 12-electron ring
pattern = 1 + delta * (-1.0) ** np.arange(N)
b1, b2 = beta * (1 + delta), beta * (1 - delta)
for hops, shift in ((normal * pattern, 0.0), (moebius * pattern, 0.5)):
    for f in (0.0, 0.17):
        k = 4 * pi * (np.arange(N // 2) + f + shift) / N
        formula = -2 * np.sqrt(b1**2 + b2**2 + 2*b1*b2*np.cos(k)).sum()
        assert abs(singlet_energy(hops, f, M) - formula) < 1e-10
I_alt_normal = field_current(normal * pattern, M)
I_alt_moebius = field_current(moebius * pattern, M)
assert I_alt_normal > 0 > I_alt_moebius
alt_gaps = [np.diff(levels(hops * pattern, 0))[M - 1]
            for hops in (normal, moebius)]

# Twisted p axes: signed pi overlap factors, components along bonds removed
twist = pi * np.arange(N) / N
axes = np.column_stack((np.sin(twist) * np.cos(angles),
                        np.sin(twist) * np.sin(angles), np.cos(twist)))
directions = np.column_stack(((following - points) / bond, np.zeros(N)))


def pi_factors(vectors):
    after = np.roll(vectors, -1, axis=0)
    return (np.sum(vectors * after, axis=1)
            - np.sum(vectors * directions, axis=1)
            * np.sum(after * directions, axis=1))


factors = pi_factors(axes)
assert np.prod(np.sign(factors)) == -1
rng = np.random.default_rng(4)
for trial in range(20):
    signs = rng.choice([-1, 1], N)
    assert np.prod(np.sign(pi_factors(axes * signs[:, None]))) == -1
I_projected = field_current(beta * factors, M)
assert I_projected < 0


def level_list(hops):
    values, counts = np.unique(np.round(levels(hops, 0), 6),
                               return_counts=True)
    return ", ".join(f"{v + 0.0:.4f} (x{c})" for v, c in zip(values, counts))


eps = levels(moebius, 0)
print(f"sites: {N}; electrons: {electrons}")
print(f"resonance integral beta: {beta:.2f} eV")
print(f"bond length: {bond * 1e9:.3f} nm")
print(f"field: {field:.2f} T")
print(f"flux quantum h/e: {PHI0:.6e} Wb")
print("Moebius levels (degeneracy), eV:", level_list(moebius))
print("normal levels (degeneracy), eV:", level_list(normal))
print(f"sum factor S for 6 orbitals: {S(M, N):.5f}")
print(f"Moebius energy, 12 electrons: {singlet_energy(moebius, 0, M):.4f} eV")
print(f"normal energy, 12 electrons: {singlet_energy(normal, 0, M):.4f} eV")
print(f"Moebius gap: {eps[M] - eps[M - 1]:.4f} eV")
print(f"ring area: {area * 1e18:.5f} nm^2")
print(f"flux through ring: {flux:.5e} Wb")
print(f"flux / (h/e): {f_field:.5e}")
print(f"field for half a flux quantum: {PHI0 / (2 * area):.1f} T")
print(f"Moebius current, 12 electrons: {I_moebius * 1e9:.3f} nA")
print(f"same from linear formula: {I_linear * 1e9:.3f} nA")
print(f"Moebius magnetizability: {I_moebius * area / field:.4e} J/T^2")
print(f"normal current, 14 electrons: {I_normal14 * 1e9:.3f} nA")
print(f"normal current, 12 electrons, singlet: {I_normal12 * 1e6:.2f} uA")
print(f"bond alternation: {100 * delta:.0f} percent")
print(f"alternating normal gap: {alt_gaps[0]:.4f} eV")
print(f"alternating Moebius gap: {alt_gaps[1]:.4f} eV")
print(f"alternating normal current, 12 el.: {I_alt_normal * 1e9:.3f} nA")
print(f"alternating Moebius current, 12 el.: {I_alt_moebius * 1e9:.3f} nA")
print(f"smallest |pi overlap factor|: {np.abs(factors).min():.4f}")
print(f"largest |pi overlap factor|: {np.abs(factors).max():.4f}")
print(f"number of negative bond factors: {np.sum(factors < 0)}")
print(f"Moebius current, projected bonds: {I_projected * 1e9:.3f} nA")
print("done: every assertion held")
```

Running it gives:

```
sites: 12; electrons: 12
resonance integral beta: -2.50 eV
bond length: 0.140 nm
field: 1.00 T
flux quantum h/e: 4.135668e-15 Wb
Moebius levels (degeneracy), eV: -4.8296 (x2), -3.5355 (x2), -1.2941 (x2), 1.2941 (x2), 3.5355 (x2), 4.8296 (x2)
normal levels (degeneracy), eV: -5.0000 (x1), -4.3301 (x2), -2.5000 (x2), 0.0000 (x2), 2.5000 (x2), 4.3301 (x2), 5.0000 (x1)
sum factor S for 6 orbitals: 3.86370
Moebius energy, 12 electrons: -38.6370 eV
normal energy, 12 electrons: -37.3205 eV
Moebius gap: 2.5882 eV
ring area: 0.21944 nm^2
flux through ring: 2.19445e-19 Wb
flux / (h/e): 5.30615e-05
field for half a flux quantum: 9423.0 T
Moebius current, 12 electrons: -21.774 nA
same from linear formula: -21.774 nA
Moebius magnetizability: -4.7783e-27 J/T^2
normal current, 14 electrons: -21.032 nA
normal current, 12 electrons, singlet: 202.82 uA
bond alternation: 10 percent
alternating normal gap: 1.0000 eV
alternating Moebius gap: 2.7626 eV
alternating normal current, 12 el.: 35.752 nA
alternating Moebius current, 12 el.: -16.229 nA
smallest |pi overlap factor|: 0.9012
largest |pi overlap factor|: 0.9659
number of negative bond factors: 1
Moebius current, projected bonds: -20.315 nA
done: every assertion held
```
